# Density fluctuations and the effective permittivity of a Clausius-Mossotti dielectric: verification in Python

```python
"""
Result under test: weak isotropic long-wavelength density fluctuations raise
the effective permittivity at fixed mean density by
    2 (k-1)^3 (k+2) v / (27 k).
k: relative permittivity of the uniform material at the mean density
v: variance of the relative density deviation d (mean of d is zero)
x = (k-1)/(k+2): Clausius-Mossotti ratio, locally proportional to density
n: spectral average of the squared cosine between wavevector and field
f = 3 j1(qR)/(qR): finite-wavelength factor for an exclusion sphere, radius R
Fields are solved on a periodic cube; odd orders in d are removed by
averaging the solutions for +d and -d.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.special import spherical_jn

GRID = 15
modes = np.fft.fftfreq(GRID) * GRID
M = np.array(np.meshgrid(modes, modes, modes, indexing="ij"))
M2 = np.sum(M**2, axis=0)
QHAT = M / np.sqrt(np.where(M2 == 0, 1.0, M2))
AXES = (1, 2, 3)


def cm_permittivity(ratio):
    return (1 + 2 * ratio) / (1 - ratio)


def cm_ratio(k):
    return (k - 1) / (k + 2)


def shift_formula(k, v):
    return 2 * (k - 1)**3 * (k + 2) * v / (27 * k)


def directional_shift(k, v, n):
    return (k - 1)**2 * (k + 2) * v / 9 * (1 - n * (k + 2) / k)


def random_density(mask, seed):
    """Zero-mean, unit-variance field and its normalized power spectrum."""
    noise = np.random.default_rng(seed).normal(size=(GRID,) * 3)
    field = np.fft.ifftn(np.fft.fftn(noise) * mask).real
    field /= np.sqrt(np.mean(field**2))
    power = np.abs(np.fft.fftn(field))**2
    return field, power / power.sum()


def uniform_field(axis):
    field = np.zeros((3,) + (GRID,) * 3)
    field[axis] = 1.0
    return field


def iterate(update, start):
    field = start
    for _ in range(500):
        new = update(field)
        change = np.max(np.abs(new - field))
        field = new
        if change < 1e-13:
            return field
    raise RuntimeError("field iteration did not converge")


def maxwell_tensor(k_local, return_field=False):
    """Effective tensor from curl E = 0 and div(k_local E) = 0."""
    k_ref = 0.5 * (k_local.max() + k_local.min())
    tensor = np.zeros((3, 3))
    for axis in range(3):
        applied = uniform_field(axis)

        def update(E):
            pol = np.fft.fftn((k_local - k_ref) * E, axes=AXES)
            along = np.sum(QHAT * pol, axis=0) / k_ref
            return applied - np.fft.ifftn(QHAT * along, axes=AXES).real

        E = iterate(update, applied)
        tensor[:, axis] = np.mean(k_local * E, axis=AXES)
    return (tensor, E) if return_field else tensor


def dipole_tensor(x, d, f):
    """Effective Clausius-Mossotti tensor from coupled local dipoles."""
    t_long, t_trans = -2 * f / 3, f / 3
    g_long = 3 * x * t_long / (1 - 3 * x * t_long)
    g_trans = 3 * x * t_trans / (1 - 3 * x * t_trans)
    tensor = np.zeros((3, 3))
    for axis in range(3):
        mean_local = uniform_field(axis)

        def update(F):
            source = np.fft.fftn(d * F, axes=AXES)
            source[:, 0, 0, 0] = 0
            long = QHAT * np.sum(QHAT * source, axis=0)
            answer = g_long * long + g_trans * (source - long)
            return mean_local + np.fft.ifftn(answer, axes=AXES).real

        F = iterate(update, mean_local)
        tensor[:, axis] = np.mean(x * (1 + d) * F, axis=AXES)
    return tensor


def even_part(response, s):
    return (response(s) + response(-s)) / 2 - response(0.0)


def curvature(response, s=0.02):
    """Coefficient of s^2, with the s^4 term removed by extrapolation."""
    return (4 * even_part(response, s / 2) / (s / 2)**2
            - even_part(response, s) / s**2) / 3


def isotropic(tensor):
    return np.trace(tensor) / 3


# Directional tensor and isotropic average against the full Maxwell solution
density, power = random_density((M2 > 0) & (M2 <= 6), 4)
n_tensor = np.einsum("iabc,jabc,abc->ij", QHAT, QHAT, power)
worst_error = 0.0
for k_test in (1.5, 3.0, 8.0):
    x_test = cm_ratio(k_test)
    solved = curvature(lambda s: maxwell_tensor(
        cm_permittivity(x_test * (1 + s * density))))
    scale = (k_test - 1)**2 * (k_test + 2) / 9
    expected = scale * (np.eye(3) - n_tensor * (k_test + 2) / k_test)
    assert np.max(np.abs(solved - expected)) < 2e-3 * scale
    error = abs(isotropic(solved) / shift_formula(k_test, 1.0) - 1)
    assert error < 3e-3
    worst_error = max(worst_error, error)

# Example inputs: round values for a dense organosilicate film, with an assumed
# density variation far larger than that of a homogeneous glass
k = 3.0
rms = 0.10
wavelength_nm = 10.0
radius_nm = 0.4
gap_nm, height_nm, length_nm = 50.0, 100.0, 1000.0
field_MV_cm, breakdown_MV_cm = 1.0, 5.0
expansion_per_K, heating_K = 3e-5, 80.0
water_fraction, water_k = 0.005, 80.0
v = rms**2
x = cm_ratio(k)
slope = (k - 1) * (k + 2) / 3
mean_gain = (k - 1)**2 * (k + 2) * v / 9
field_loss = -slope**2 * v / (3 * k)
shift = shift_formula(k, v)
assert abs(mean_gain + field_loss - shift) < 1e-14

# Mean of the local permittivity and its linear slope, from direct evaluation
mean_curvature = curvature(lambda s: np.mean(
    cm_permittivity(x * (1 + s * density))))
assert abs(mean_curvature * v / mean_gain - 1) < 1e-3
step = 1e-5
numeric_slope = (cm_permittivity(x * (1 + step))
                 - cm_permittivity(x * (1 - step))) / (2 * step)
assert abs(numeric_slope / slope - 1) < 1e-7

# Other density laws: no local field, and cube root linear in density
linear_curv = isotropic(curvature(lambda s: maxwell_tensor(
    1 + (k - 1) * (1 + s * density))))
linear_shift = -(k - 1)**2 * v / (3 * k)
assert abs(linear_curv * v / linear_shift - 1) < 2e-3
root_step = k**(1 / 3) - 1
cube_curv = isotropic(curvature(lambda s: maxwell_tensor(
    (1 + root_step * (1 + s * density))**3)))
assert abs(cube_curv) < 1e-4

# Field variation along the applied field
small = 0.002
_, E_small = maxwell_tensor(
    cm_permittivity(x * (1 + small * density)), return_field=True)
solved_var = np.mean((E_small[2] - 1)**2)
expected_var = (slope * small / k)**2 * np.sum(QHAT[2]**4 * power)
assert abs(solved_var / expected_var - 1) < 2e-2
nodes, weights = np.polynomial.legendre.leggauss(24)
cos4_average = np.sum(weights * nodes**4) / 2
assert abs(cos4_average - 1 / 5) < 1e-12
field_rms = slope * rms / k * np.sqrt(cos4_average)
peak_field = field_MV_cm * (1 + 3 * field_rms)

# Dipole and Maxwell equations are equivalent at f = 1, at any amplitude, so
# their agreement tests the coding, not the physics
X_eff = dipole_tensor(x, rms * density, 1.0)
k_from_dipoles = (np.eye(3) + 2 * X_eff) @ np.linalg.inv(np.eye(3) - X_eff)
k_from_maxwell = maxwell_tensor(cm_permittivity(x * (1 + rms * density)))
road_difference = np.max(np.abs(k_from_dipoles - k_from_maxwell))
assert road_difference < 1e-9


# Exclusion-sphere kernel by quadrature over the sphere's interior
def finite_factor(qR):
    return 3 * spherical_jn(1, qR) / qR


qR_test = 0.8
r = (nodes + 1) / 2
phi = np.arange(16) * 2 * np.pi / 16
R3, MU, PHI = np.meshgrid(r, nodes, phi, indexing="ij")
measure = (weights[:, None, None] / 2 * weights[None, :, None]
           * (2 * np.pi / 16)) / (4 * np.pi * R3)
wave = np.cos(qR_test * R3 * MU)
inner_long = np.sum(measure * (3 * MU**2 - 1) * wave)
inner_trans = np.sum(
    measure * (3 * (1 - MU**2) * np.cos(PHI)**2 - 1) * wave)
f_test = finite_factor(qR_test)
assert abs((-2 / 3 - inner_long) - (-2 * f_test / 3)) < 1e-10
assert abs((1 / 3 - inner_trans) - f_test / 3) < 1e-10


# Finite-wavelength shift: all density modes share one wavevector length
def ratio_gain(x_value, f):
    return (2 * x_value**3 * f**2
            / ((1 + 2 * x_value * f) * (1 - x_value * f)))


shell_density, _ = random_density(M2 == 5, 7)
qR_all = qR_test * np.sqrt(np.where(M2 == 0, 1.0, M2) / 5)
shell_curv = isotropic(curvature(lambda s: dipole_tensor(
    x, s * shell_density, finite_factor(qR_all))))
assert abs(shell_curv / ratio_gain(x, f_test) - 1) < 2e-3
assert abs(ratio_gain(x, 1.0) * v * (k + 2)**2 / 3 / shift - 1) < 1e-12
qR = 2 * np.pi * radius_nm / wavelength_nm
f = finite_factor(qR)
wavelength_factor = ratio_gain(x, f) / ratio_gain(x, 1.0)

# Layered fluctuations by direct averaging over a sine profile
profile = np.sqrt(2) * np.sin(2 * np.pi * np.arange(400) / 400)


def layers(s):
    local = cm_permittivity(x * (1 + s * profile))
    return np.array([np.mean(local), 1 / np.mean(1 / local)])


layer_curv = curvature(layers)
along_layers = directional_shift(k, v, 0.0)
across_layers = directional_shift(k, v, 1.0)
assert abs(layer_curv[0] * v / along_layers - 1) < 1e-3
assert abs(layer_curv[1] * v / across_layers - 1) < 1e-3
n_zero = k / (k + 2)

# Full solution at the example's amplitude, odd orders removed
full_shift = isotropic(even_part(lambda s: maxwell_tensor(
    cm_permittivity(x * (1 + s * density))), rms))

# Density rise that would give the same shift
equivalent_density = 2 * (k - 1)**2 * v / (9 * k)
direct_rise = cm_permittivity(x * (1 + equivalent_density)) - k
assert abs(direct_rise / shift - 1) < 1e-2


# Coated spheres: solve the boundary conditions at both interfaces
def coated_sphere(core_k, shell_k, fraction):
    matrix = np.array([[1, -1, -1 / fraction],
                       [core_k, -shell_k, 2 * shell_k / fraction],
                       [0, 1, 1]])
    _, B, C = np.linalg.solve(matrix, [0, 0, 1])
    return shell_k * (B - 2 * C)


# Other neglected effects
water_shift = coated_sphere(water_k, k, water_fraction) - k
thermal_shift = cm_permittivity(x * (1 - expansion_per_K * heating_K)) - k
# Independent blocks imply long-wavelength disorder; fluctuations confined to
# wavelengths near 10 nm scatter k some 5 to 20 times less
block_nm = wavelength_nm / 2
blocks = gap_nm * height_nm * length_nm / block_nm**3
scatter = slope * rms / np.sqrt(blocks)
cap_uniform = epsilon_0 * k / (gap_nm * 1e-9) * 1e2
cap_shift = epsilon_0 * shift / (gap_nm * 1e-9) * 1e2

# Sharp empty pores: two-valued density, a strong fluctuation
porosity, skeleton_k = 0.10, 3.0
pore_density = np.array([0.0, 1.0])
pore_weight = np.array([porosity, 1 - porosity])
pore_mean = np.sum(pore_weight * pore_density)
pore_v = np.sum(pore_weight * (pore_density / pore_mean - 1)**2)
pore_uniform_k = cm_permittivity(cm_ratio(skeleton_k) * pore_mean)
pore_k = coated_sphere(1.0, skeleton_k, porosity)
beta = cm_ratio(1 / skeleton_k)
pore_closed = skeleton_k * (1 + 2 * porosity * beta) / (1 - porosity * beta)
assert abs(pore_k - pore_closed) < 1e-12

print("INPUTS (round values, assumed density variation)")
print(f"k at mean density: {k:.2f}")
print(f"rms relative density variation: {100*rms:.1f} %")
print(f"variance v: {v:.4f}")
print(f"fluctuation wavelength: {wavelength_nm:.1f} nm")
print(f"exclusion radius R: {radius_nm:.2f} nm")
print(f"gap, height, length: {gap_nm:.0f}, {height_nm:.0f}, "
      f"{length_nm:.0f} nm")
print(f"applied field: {field_MV_cm:.1f} MV/cm")
print(f"rough breakdown field: {breakdown_MV_cm:.1f} MV/cm")
print(f"rough volume expansion: {expansion_per_K:.1e} per K")
print(f"heating in use: {heating_K:.0f} K")
print(f"water volume fraction: {100*water_fraction:.2f} %")
print(f"rough bulk water k: {water_k:.0f}")
print("MAIN RESULT")
print(f"Clausius-Mossotti ratio x: {x:.4f}")
print(f"slope a = dk/dd: {slope:.4f}")
print(f"gain of mean permittivity: {mean_gain:+.5f}")
print(f"loss by field avoidance: {field_loss:+.5f}")
print(f"net shift of k: {shift:+.5f}")
print(f"relative shift of k: {100*shift/k:.3f} %")
print(f"equivalent mean-density rise: {100*equivalent_density:.3f} %")
print(f"capacitance, uniform: {cap_uniform:.5f} uF/cm2")
print(f"capacitance shift, bulk formula: {cap_shift:.3e} uF/cm2")
print("CHECKS")
print(f"worst relative error, k=1.5, 3, 8: {worst_error:.1e}")
print(f"dipole minus Maxwell, largest: {road_difference:.1e}")
print(f"cube-root law, shift/v: {cube_curv:.1e}")
print("NEGLECTED EFFECTS")
print(f"full solution, even orders: {full_shift:+.5f}")
print(f"full / formula: {full_shift/shift:.4f}")
print(f"qR: {qR:.4f}")
print(f"finite-wavelength factor f: {f:.5f}")
print(f"finite-wavelength shift / formula: {wavelength_factor:.4f}")
print(f"shift, field along layers: {along_layers:+.5f}")
print(f"shift, field across layers: {across_layers:+.5f}")
print(f"n at which shift vanishes: {n_zero:.3f}")
print(f"shift without local fields: {linear_shift:+.5f}")
print(f"independent blocks (5 nm edge): {blocks:.0f}")
print(f"rms scatter of k, if blocks independent: {scatter:.5f}")
print(f"thermal expansion shift: {thermal_shift:+.5f}")
print(f"water shift, water replacing film: {water_shift:+.5f}")
print(f"rms field variation along field: {100*field_rms:.2f} %")
print(f"three-sigma local field, first order: {peak_field:.3f} MV/cm")
print(f"three-sigma / breakdown field: {peak_field/breakdown_MV_cm:.3f}")
print("SHARP PORES")
print(f"porosity: {100*porosity:.0f} %, skeleton k: {skeleton_k:.2f}")
print(f"variance v: {pore_v:.4f}")
print(f"k of uniform material, same density: {pore_uniform_k:.4f}")
print(f"coated-sphere k: {pore_k:.4f}")
print(f"coated-sphere shift: {pore_k-pore_uniform_k:+.4f}")
print(f"formula shift: {shift_formula(pore_uniform_k, pore_v):+.4f}")
print("no test failed")
```

Running it gives:

```
INPUTS (round values, assumed density variation)
k at mean density: 3.00
rms relative density variation: 10.0 %
variance v: 0.0100
fluctuation wavelength: 10.0 nm
exclusion radius R: 0.40 nm
gap, height, length: 50, 100, 1000 nm
applied field: 1.0 MV/cm
rough breakdown field: 5.0 MV/cm
rough volume expansion: 3.0e-05 per K
heating in use: 80 K
water volume fraction: 0.50 %
rough bulk water k: 80
MAIN RESULT
Clausius-Mossotti ratio x: 0.4000
slope a = dk/dd: 3.3333
gain of mean permittivity: +0.02222
loss by field avoidance: -0.01235
net shift of k: +0.00988
relative shift of k: 0.329 %
equivalent mean-density rise: 0.296 %
capacitance, uniform: 0.05313 uF/cm2
capacitance shift, bulk formula: 1.749e-04 uF/cm2
CHECKS
worst relative error, k=1.5, 3, 8: 7.0e-06
dipole minus Maxwell, largest: 4.4e-16
cube-root law, shift/v: 7.2e-11
NEGLECTED EFFECTS
full solution, even orders: +0.00997
full / formula: 1.0095
qR: 0.2513
finite-wavelength factor f: 0.99370
finite-wavelength shift / formula: 0.9861
shift, field along layers: +0.02222
shift, field across layers: -0.01481
n at which shift vanishes: 0.600
shift without local fields: -0.00444
independent blocks (5 nm edge): 40000
rms scatter of k, if blocks independent: 0.00167
thermal expansion shift: -0.00799
water shift, water replacing film: +0.04047
rms field variation along field: 4.97 %
three-sigma local field, first order: 1.149 MV/cm
three-sigma / breakdown field: 0.230
SHARP PORES
porosity: 10 %, skeleton k: 3.00
variance v: 0.1111
k of uniform material, same density: 2.6875
coated-sphere k: 2.7500
coated-sphere shift: +0.0625
formula shift: +0.0690
no test failed
```
